# Interlayer tunnelling in a heterostrained graphene bilayer: solution key

**Question.** Layer 1 of a twisted graphene bilayer is unstrained. Layer 2 carries a uniaxial strain $\varepsilon$ of 0.3 percent along its lattice vector $\mathbf a_1$, and the twist is $\theta$ = 1.05°. The Bistritzer–MacDonald matrices rest on the assumption that the layers differ by a rigid rotation.

- (a) Find where this assumption enters.
- (b) Derive the first correction to the momentum transfers when it is dropped.
- (c) Derive the correction to the tunnelling amplitudes.
- (d) Evaluate both.
- (e) Decide whether a rigid interlayer shift still leaves the spectrum unchanged.

**Model data (assumed).** Lattice constant $a$ = 2.5 Å, Poisson ratio $\nu$ = 0.2, and a hopping transform $t(q)\propto e^{-\ell q}$ near the zone corner with $\ell$ = 2 Å. The numerical results are those of this model.

**Conventions.** Before deformation, $\mathbf a_1=a(1,0)$ and $\mathbf a_2=a(\tfrac12,\tfrac{\sqrt3}{2})$, with reciprocal vectors $\mathbf b_1,\mathbf b_2$. The sublattices sit at $\boldsymbol\tau_A=0$ and $\boldsymbol\tau_B=(0,a/\sqrt3)$. The corner is $\mathbf K=(k_D,0)$ with $k_D=4\pi/3a$. Layer $l$ is deformed by $\mathbf r\to M_l\mathbf r$, sublattice positions included. The hopping depends only on the in-plane separation, with $t(\mathbf r)=\int\frac{d^2q}{(2\pi)^2}\,t(q)\,e^{i\mathbf q\cdot\mathbf r}$, and strain does not alter this function.

## (a) Where the assumption enters [5 marks]

Take Bloch states with phases $e^{i\mathbf k\cdot(\mathbf R+\boldsymbol\tau)}$. Summing over the lattice sites of both layers gives

$$\langle \mathbf k X,1|H|\mathbf k'X',2\rangle=\sum_{\mathbf G,\mathbf G'}\frac{t(|\mathbf k+\mathbf G|)}{\sqrt{A_1A_2}}\,e^{i\mathbf G\cdot\boldsymbol\tau_X-i\mathbf G'\cdot\boldsymbol\tau'_{X'}}\,\delta_{\mathbf k+\mathbf G,\mathbf k'+\mathbf G'} ,$$

where $A_l$ is the cell area of layer $l$; $\mathbf G$ and $\boldsymbol\tau$ belong to layer 1, and the primed vectors to layer 2.

Near the corners, keep the three shortest values of $|\mathbf K+\mathbf G|$. They come from $\mathbf G_1=0$, $\mathbf G_2=-\mathbf b_1$ and $\mathbf G_3=-\mathbf b_1-\mathbf b_2$, so that

$$\mathbf K_j=\mathbf K+\mathbf G_j=k_D(\cos\varphi_j,\sin\varphi_j),\qquad \varphi_j=2\pi(j-1)/3 .$$

Deformation turns $\mathbf G$ into $M_l^{-T}\mathbf G$ and $\boldsymbol\tau$ into $M_l\boldsymbol\tau$. The product $\mathbf G\cdot\boldsymbol\tau$ is therefore unchanged, and the matrix structure survives strain:

$$T_j=w_j\left[1+\sigma_x\cos\varphi_j+\sigma_y\sin\varphi_j\right].$$

Measure momenta from the corners, $\mathbf k=M_1^{-T}\mathbf K+\mathbf p_1$ and $\mathbf k'=M_2^{-T}\mathbf K+\mathbf p_2$. The Kronecker delta then requires

$$\mathbf p_1-\mathbf p_2=\mathbf q_j=D\,\mathbf K_j,\qquad D=M_2^{-T}-M_1^{-T}.$$

The assumption enters here. If $M_1$ and $M_2$ are rotations by $\mp\theta/2$, the three $\mathbf q_j$ have the common length $k_\theta=2k_D\sin(\theta/2)$, and the three amplitudes equal $w=t(k_D)/A$ at leading order in $\theta$, with $A$ the undeformed cell area.

## (b) Corrected transfers [5 marks]

Now let $M_2$ be the strain $1+S$ followed by the rotation, with $S=\varepsilon\,\mathrm{diag}(1,-\nu)$. To first order in $\theta$ and $\varepsilon$,

$$D=\theta J-S,\qquad J=\begin{pmatrix}0&-1\\1&0\end{pmatrix},\qquad \delta\mathbf q_j=-S\,\mathbf K_j .$$

The unstrained transfer $\theta J\mathbf K_j$ points along $\mathbf t_j=(-\sin\varphi_j,\cos\varphi_j)$. Only the component of $\delta\mathbf q_j$ along $\mathbf t_j$ changes the length at first order:

$$-\mathbf t_j\cdot S\,\mathbf K_j=\varepsilon k_D\,\frac{1+\nu}{2}\sin2\varphi_j .$$

With $k_\theta=\theta k_D$ at this order,

$$\boxed{\;|\mathbf q_j|=k_\theta\left[1+\frac{\varepsilon}{\theta}\,\frac{1+\nu}{2}\,\sin 2\varphi_j\right]\;}$$

The expansion parameter is $\varepsilon/\theta$, because the strain competes with the small difference between two corners and not with $k_D$ itself.

These transfers run from corner to corner. Strain terms within layer 2 belong to the diagonal block of the Hamiltonian. If they displace its Dirac cone by $\boldsymbol\kappa$ from the corner, each transfer measured from cone to cone gains the same vector $\boldsymbol\kappa$.

## (c) Corrected amplitudes [4 marks]

At $\mathbf p_1+\mathbf p_2=0$ the hopping is evaluated at the mean of the two deformed corners, $\mathbf K_j-\tfrac12S\mathbf K_j$. Its length is

$$k_D\left[1-\tfrac12\varepsilon\left(\cos^2\varphi_j-\nu\sin^2\varphi_j\right)\right].$$

The area factor is $\sqrt{A_1A_2}=A\left[1+\tfrac12\varepsilon(1-\nu)\right]$. With the assumed exponential $t(q)$,

$$\frac{w_j}{w}=1+\frac{\varepsilon}{2}\left[\ell k_D\left(\cos^2\varphi_j-\nu\sin^2\varphi_j\right)-(1-\nu)\right].$$

This correction is of order $\varepsilon$ and has no factor $1/\theta$.

## (d) Size of the corrections [3 marks]

The model gives $k_D$ = 16.8 nm⁻¹, $k_\theta$ = 0.307 nm⁻¹ and $\varepsilon/\theta$ = 0.164. The first-order formulas then yield:

| $j$ | $\lvert\delta\mathbf q_j\rvert/k_\theta$ | change of $\lvert\mathbf q_j\rvert$ (percent) | change of $w_j$ (percent) |
|---|---|---|---|
| 1 | 0.164 | 0 | 0.383 |
| 2 | 0.0866 | −8.51 | −0.0697 |
| 3 | 0.0866 | 8.51 | −0.0697 |

The first transfer keeps its length at this order but turns by $\arctan(\varepsilon/\theta)$ = 9.30°. The other two differ in length by 17.0 percent of $k_\theta$. The largest amplitude change is less than a tenth of the largest length change.

## (e) Rigid shift [3 marks]

In real space the coupling is $T(\mathbf r)=\sum_jT_je^{i\mathbf q_j\cdot\mathbf r}$. Shifting layer 2 by $\mathbf d$ multiplies $T_j$ by $e^{-i\mathbf G'_j\cdot\mathbf d}$, where $\mathbf G'_j=M_2^{-T}\mathbf G_j$. Move the origin, $\mathbf r\to\mathbf r+\mathbf r_0$, and use $\mathbf q_j-\mathbf q_1=D\mathbf G_j$. The phases cancel, apart from one common to all $j$, if

$$D^T\mathbf r_0=M_2^{-1}\mathbf d .$$

The common phase is absorbed in the states of layer 2, and the homogeneous diagonal blocks are unaffected by the change of origin. A solution exists if $\det D\neq0$. At leading order

$$\det D=\theta^2-\nu\varepsilon^2 ,$$

which is positive for the given data. The shift therefore remains a gauge change and leaves the spectrum unchanged, although the three transfers no longer have equal lengths.